# McMillan's $T_c$ ceiling and the Eliashberg equations at strong coupling: a numerical check

```python
# Result under test (hbar = kB = 1, isotropic linearized Eliashberg equations, mu* = 0):
#   Tc -> c sqrt(lam <w^2>), c = sqrt(h)/(2 pi) = 0.1827, as lam -> infinity, and
#   Tc^2 = c^2 <w^2> [lam - kappa <w^4>/<w^2>^2 + O(1/lam)],  while McMillan's fit saturates.
# Symbols: w_n = pi T (2n+1); lam(l) = lam <w^2/(w^2+(2 pi T l)^2)>, <.> = average with weight
# 2 a2F(w)/(lam w); D = diag(2n+1); A[f]_nm = f(n-m)(1-delta) + f(n+m+1) - 2 delta sum_{l<=n} f(l);
# h, v = top eigenpair of D^-1/2 A[1/l^2] D^-1/2; b = v.D^-1/2 A[1/l^4] D^-1/2.v; kappa = b/h^2.
# Independent road: unfolded equations on both signs of w_n, Z by explicit sum, lam(0) kept.
import numpy as np, sympy as sp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma
from scipy import constants as sc
pi = np.pi
K_per_meV = 1e-3 * sc.e / sc.k

x, wq = np.polynomial.legendre.leggauss(40)
x, wq = 0.5 * (x + 1), 0.5 * wq
spectra = {"Einstein": (np.array([1.0]), np.array([1.0])),
           "Debye": (x, 2 * x * wq),                      # a2F = lam w^2, w < 1
           "two-mode": (np.array([1.0, 4.0]), np.array([0.5, 0.5]))}
E = spectra["Einstein"]
moment = lambda s, k: float(np.sum(s[1] * s[0] ** k))

def lam_l(s, lam, T, L):
    nu2 = (2 * pi * T * np.arange(L + 1)) ** 2
    return lam * ((s[0] ** 2 / (s[0] ** 2 + nu2[:, None])) @ s[1])

def A_matrix(f, N):
    n = np.arange(N)
    A = f[np.abs(n[:, None] - n)] * (1 - np.eye(N)) + f[n[:, None] + n + 1]
    return A - 2 * np.diag(np.concatenate(([0.0], np.cumsum(f[1:N]))))

def scaled(A):
    r = 1 / np.sqrt(2 * np.arange(len(A)) + 1.0)
    return A * r[:, None] * r

def top(M, B=None):
    return eigh(M, B, eigvals_only=True, subset_by_index=[len(M) - 1, len(M) - 1])[0]

def power_law(p, N):
    return A_matrix(np.concatenate(([0.0], 1.0 / np.arange(1, 2 * N + 1) ** p)), N)

def h_folded(s, lam, T, N):
    return top(scaled(A_matrix(lam_l(s, lam, T, 2 * N), N)))

def Z_explicit(f, n, M):
    m = np.arange(-M, M)
    return 1 + (f[np.abs(n[:, None] - m)] @ np.sign(2.0 * m + 1)) / (2 * n + 1)

def eig_unfolded(s, lam, T, N, mu=0.0, static=0.0, M=3000):
    f = lam_l(s, lam, T, M + N + 1)
    f[0] += static
    n = np.arange(-N, N)
    P = (f[np.abs(n[:, None] - n)] - mu) / np.abs(2 * n + 1) / Z_explicit(f, n, M)[:, None]
    return np.linalg.eigvals(P).real.max()

def root(fun, s, lam):
    hi = np.sqrt(lam * moment(s, 2) / 12)
    assert fun(hi) < 1                       # upper bound on Tc
    lo = hi / 2
    while fun(lo) < 1:
        lo /= 2
    return brentq(lambda T: fun(T) - 1, lo, hi, xtol=1e-14 * hi, rtol=1e-13)

Tc = lambda s, lam, N=200: root(lambda T: h_folded(s, lam, T, N), s, lam)
Tc_unf = lambda s, lam, **k: root(lambda T: eig_unfolded(s, lam, T, 40, **k), s, lam)
mcmillan = lambda lam, mu=0.0: np.exp(-1.04 * (1 + lam) / (lam - mu * (1 + 0.62 * lam))) / 1.2

# McMillan: ceiling, and optimum at fixed lam w^2
ceil = lambda mu: np.exp(-1.04 / (1 - 0.62 * mu)) / 1.2
for mu in (0.0, 0.1):
    assert abs(mcmillan(1e8, mu) / ceil(mu) - 1) < 1e-6
opt = minimize_scalar(lambda l: -mcmillan(l) / np.sqrt(l), bounds=(0.5, 20), method="bounded",
                      options={"xatol": 1e-9}).x
assert abs(opt - 2 * 1.04) < 1e-4
print(f"McMillan ceiling T/w_log: mu*=0 {ceil(0):.4f}, mu*=0.1 {ceil(0.1):.4f}")
print(f"McMillan optimum lambda at fixed lam w^2: {opt:.3f}")
assert abs(np.sum(2 / (2 * np.arange(1000) + 1.0)) - np.log(4 * np.exp(np.euler_gamma) * 1000)) < 1e-7
pref = 2 * np.exp(np.euler_gamma) / pi
print(f"square well: prefactor {pref:.4f}, ceiling T/w_c {pref/np.e:.4f}")

# Debye quadrature against closed forms; expansion bound on lam(l)
Db = spectra["Debye"]
assert abs(moment(Db, 2) - 0.5) < 1e-12 and abs(moment(Db, 4) - 1 / 3) < 1e-12
nu = 2 * pi * 0.1 * np.arange(1, 6)
assert np.allclose(lam_l(Db, 1, 0.1, 5)[1:], 1 - nu**2 * np.log1p(1 / nu**2), atol=1e-11)
for s in spectra.values():
    gap = moment(s, 2) / nu**2 - lam_l(s, 1, 0.1, 5)[1:]
    assert np.all(gap > 0) and np.all(gap < moment(s, 4) / nu**4)

# telescoped Z against the explicit sum (cutoff error is lam(M), about 1e-7)
f = lam_l(E, 2.0, 0.2, 3100)
n5 = np.arange(5)
Zt = 1 + (f[0] + 2 * np.concatenate(([0], np.cumsum(f[1:5])))) / (2 * n5 + 1)
assert np.allclose(Z_explicit(f, n5, 3000), Zt, atol=1e-6)
print(f"Z_0 at lam=2, T=0.2 Omega, explicit sum: {Z_explicit(f, n5, 3000)[0]:.5f}")

# limiting eigenvalue problem
hN = {N: top(scaled(power_law(2, N))) for N in (1, 2, 3, 4, 5, 10, 25, 40, 50, 200, 400)}
vals = [hN[N] for N in sorted(hN)]
assert all(a < b_ for a, b_ in zip(vals, vals[1:]))
h = hN[400]; c = np.sqrt(h) / (2 * pi)
assert abs(c - 0.1827) < 5e-5
R = sp.Rational
M2 = sp.Matrix([[1, R(5, 4)], [R(5, 4) / 3, (R(1, 9) - 2) / 3]])
h2 = R(5, 27) + sp.sqrt(R(25, 729) + R(17, 27) + R(25, 48))
assert sp.simplify((M2 - h2 * sp.eye(2)).det()) == 0 and abs(float(h2) - hN[2]) < 1e-13
print(f"2x2 matrix: trace {M2.trace()}, determinant {M2.det()}")
for N in (1, 2, 3, 4, 5, 10, 400):
    print(f"N={N}: h={hN[N]:.7f}, c={np.sqrt(hN[N])/(2*pi):.7f}")
ratio = (h - hN[25]) / (h - hN[50])
assert 13 < ratio < 19
print(f"truncation error ratio N=25 to N=50: {ratio:.2f}")
ev, V = eigh(scaled(power_law(2, 200)))
v = V[:, -1] * np.sign(V[0, -1])
odd = 2 * np.arange(200) + 1.0
Delta = v * np.sqrt(odd)
assert np.all(Delta > 0)
assert abs(Delta[80] * 80.5**2 * h / (2 * np.sum(Delta / odd)) - 1) < 0.02
print("Delta_n/Delta_0, n=1..4: " + ", ".join(f"{q:.4f}" for q in Delta[1:5] / Delta[0]))
b = v @ scaled(power_law(4, 200)) @ v
kappa = b / hN[200] ** 2
print(f"b={b:.5f}, kappa={kappa:.5f}")
Apos = power_law(2, 400)
np.fill_diagonal(Apos, 1 / (2 * np.arange(400) + 1.0) ** 2)
assert h < np.linalg.norm(Apos, 2) < pi**2 / 3
print(f"bound coefficients: lower {1/(2*pi):.4f}, upper {1/np.sqrt(12):.4f}")

# unfolded against folded, the asymptote, and the first correction
for name, s in spectra.items():
    for lam in (1.0, 10.0):
        assert abs(Tc_unf(s, lam) / Tc(s, lam, 40) - 1) < 5e-6   # Z cutoff error
    m2, r = moment(s, 2), moment(s, 4) / moment(s, 2) ** 2
    cu = Tc_unf(s, 1e6) / np.sqrt(1e6 * m2)
    assert abs(cu / c - 1) < 5e-6
    for lam in (1e3, 1e4):
        off = (2 * pi * Tc(s, lam)) ** 2 / (hN[200] * m2) - lam
        assert abs(off + kappa * r) < 5 / lam
    print(f"{name}: <w4>/<w2>^2={r:.4f}, c(lam=1e6)={cu:.6f}, offset={off:.4f}, -kappa r={-kappa*r:.4f}")
two = spectra["two-mode"]
wlog = np.exp(np.sum(two[1] * np.log(two[0])))
print(f"two-mode (w=1,4): w_log={wlog:.3f}, sqrt<w2>={np.sqrt(moment(two,2)):.4f}")
T_a, T_b = Tc_unf(E, 2.0), Tc_unf(E, 2.0, static=50.0)
assert abs(T_a / T_b - 1) < 1e-8
print(f"lam=2 Tc/Omega: {T_a:.6f}; with 50 added to lam(0): {T_b:.6f}")
assert all(h_folded(E, 2.0, T, 60) < 1 for T in np.linspace(1.01 * T_a, 5 * T_a, 30))

# Coulomb pseudopotential
c_mu = lambda mu, N: np.sqrt(top(power_law(2, N),
                                 np.diag(2 * np.arange(N) + 1.0) + 2 * mu)) / (2 * pi)
assert abs(Tc_unf(E, 1e6, mu=0.1) / 1e3 / c_mu(0.1, 40) - 1) < 5e-6
mu400 = 1 / (1 / 0.1 - (digamma(400.5) - digamma(100.5)))
c1, c2, c3 = c_mu(0.1, 100), c_mu(mu400, 400), c_mu(0.1, 400)
assert abs(c1 / c2 - 1) < 1e-4 and abs(c3 / c1 - 1) > 1e-3 and c1 < c
print(f"c(mu*=0.1,Nc=100)={c1:.5f}; mu*(400)={mu400:.5f} gives c={c2:.5f}; c(0.1,400)={c3:.5f}")

# Einstein scan: monotone approach from below, and the 1x1 lower bound
grid = np.geomspace(0.5, 1000, 16)
t = np.array([Tc(E, l) for l in grid])
assert np.all(np.diff(t / np.sqrt(grid)) > 0) and np.all(t / np.sqrt(grid) < c)
assert np.all(t > np.sqrt(np.maximum(grid - 1, 0)) / (2 * pi))
assert abs(Tc(E, 5.0, 1) - 2 / (2 * pi)) < 1e-10

# worked example
Om, eta = 10.0, 200.0
print(f"1 meV = {K_per_meV:.4f} K; Omega = {Om:.0f} meV = {Om*K_per_meV:.2f} K; mu* = 0")
print("fixed Omega, T in K: lam, Eliashberg, asymptote, corrected, 1x1 bound, McMillan")
tl = {l: Tc(E, l) for l in (1.0, 2.0, 5.0, 10.0, 100.0)}
u = Om * K_per_meV
for l, q in tl.items():
    print(f"{l:.0f}: {q*u:.2f}, {c*np.sqrt(l)*u:.2f}, {c*np.sqrt(l-kappa)*u:.2f}, "
          f"{np.sqrt(l-1)/(2*pi)*u:.2f}, {mcmillan(l)*u:.2f}")
print("Tc/Omega: " + ", ".join(f"{q:.4f}" for q in tl.values()))
print("2 pi Tc/Omega: " + ", ".join(f"{2*pi*q:.3f}" for q in tl.values()))
print("Eliashberg/McMillan: " + ", ".join(f"{q/mcmillan(l):.3f}" for l, q in tl.items()))
assert abs(tl[1.0] / mcmillan(1.0) - 1) < 0.15 and tl[100.0] > 5 * ceil(0)
l_cross = brentq(lambda l: h_folded(E, l, ceil(0), 100) - 1, 1, 10)
l_bound = 1 + (2 * pi * ceil(0)) ** 2
assert abs(Tc_unf(E, l_cross) / ceil(0) - 1) < 1e-5 and l_cross < l_bound
print(f"McMillan ceiling {ceil(0)*u:.2f} K passed at lam={l_cross:.3f} (1x1 bound: {l_bound:.3f})")
print(f"fixed lam Omega^2 = {eta:.0f} meV^2: lam, Omega (meV), Eliashberg (K), McMillan (K)")
for l, q in tl.items():
    w = np.sqrt(eta / l)
    print(f"{l:.0f}: {w:.3f}, {q*w*K_per_meV:.2f}, {mcmillan(l)*w*K_per_meV:.2f}")
print(f"limit c sqrt(lam Omega^2) = {c*np.sqrt(eta):.4f} meV = {c*np.sqrt(eta)*K_per_meV:.2f} K")
print("verified")
```

It prints:

```
McMillan ceiling T/w_log: mu*=0 0.2945, mu*=0.1 0.2750
McMillan optimum lambda at fixed lam w^2: 2.080
square well: prefactor 1.1339, ceiling T/w_c 0.4171
Z_0 at lam=2, T=0.2 Omega, explicit sum: 3.00000
2x2 matrix: trace 10/27, determinant -497/432
N=1: h=1.0000000, c=0.1591549
N=2: h=1.2736504, c=0.1796161
N=3: h=1.3082337, c=0.1820383
N=4: h=1.3150756, c=0.1825137
N=5: h=1.3169411, c=0.1826431
N=10: h=1.3180750, c=0.1827217
N=400: h=1.3181402, c=0.1827262
truncation error ratio N=25 to N=50: 16.26
Delta_n/Delta_0, n=1..4: 0.6857, 0.3520, 0.1925, 0.1163
b=1.19317, kappa=0.68672
bound coefficients: lower 0.1592, upper 0.2887
Einstein: <w4>/<w2>^2=1.0000, c(lam=1e6)=0.182726, offset=-0.6867, -kappa r=-0.6867
Debye: <w4>/<w2>^2=1.3333, c(lam=1e6)=0.182726, offset=-0.9156, -kappa r=-0.9156
two-mode: <w4>/<w2>^2=1.7785, c(lam=1e6)=0.182726, offset=-1.2213, -kappa r=-1.2214
two-mode (w=1,4): w_log=2.000, sqrt<w2>=2.9155
lam=2 Tc/Omega: 0.211741; with 50 added to lam(0): 0.211741
c(mu*=0.1,Nc=100)=0.16460; mu*(400)=0.11609 gives c=0.16460; c(0.1,400)=0.16607
1 meV = 11.6045 K; Omega = 10 meV = 116.05 K; mu* = 0
fixed Omega, T in K: lam, Eliashberg, asymptote, corrected, 1x1 bound, McMillan
1: 13.30, 21.20, 11.87, 0.00, 12.08
2: 24.57, 29.99, 24.30, 18.47, 20.32
5: 44.09, 47.41, 44.04, 36.94, 27.76
10: 64.73, 67.05, 64.71, 55.41, 30.80
100: 211.32, 212.05, 211.32, 183.77, 33.83
Tc/Omega: 0.1146, 0.2117, 0.3799, 0.5578, 1.8210
2 pi Tc/Omega: 0.720, 1.330, 2.387, 3.505, 11.442
Eliashberg/McMillan: 1.101, 1.209, 1.588, 2.101, 6.247
McMillan ceiling 34.18 K passed at lam=3.269 (1x1 bound: 4.425)
fixed lam Omega^2 = 200 meV^2: lam, Omega (meV), Eliashberg (K), McMillan (K)
1: 14.142, 18.81, 17.09
2: 10.000, 24.57, 20.32
5: 6.325, 27.88, 17.56
10: 4.472, 28.95, 13.78
100: 1.414, 29.88, 4.78
limit c sqrt(lam Omega^2) = 2.5841 meV = 29.99 K
verified
```
